# Sinclair Boundary Conditions as Block Gauss-Seidel Iteration, with Convergence Rate: a numerical check

```python
"""
Sinclair flexible boundary conditions on an infinite simple cubic lattice.
Result under test: relaxing the core (region 1) and then moving all atoms by
G f, with f the forces left on region 2, is block Gauss-Seidel. Its rate is
the spectral radius of X D, where
  K     reference Hessian,   G  its lattice Green's function (K G = 1),
  Delta change of the Hessian inside the core,
  X = G_11 - inv(K_11),      D = Delta - Delta inv(K_11 + Delta) Delta.
tau denotes the eigenvalues of -X D. Each site has one scalar displacement.
Hartree atomic units; positions are counted in lattice spacings.
"""
from types import SimpleNamespace
import numpy as np
import scipy.linalg as la
import scipy.sparse as sp
from scipy.sparse.linalg import cg
from scipy.special import ive
from scipy.constants import physical_constants

k = 0.02                 # reference spring, hartree/bohr^2
force = 0.01             # applied force, hartree/bohr
bohr_pm = physical_constants["Bohr radius"][0] * 1e12
STEPS = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (-1, 0, 0), (0, -1, 0), (0, 0, -1)]
rng = np.random.default_rng(4)


def green_table(size):
    """Integral over t of exp(-6t) I_l(2t) I_m(2t) I_n(2t), divided by k."""
    t_max = 1e6
    edges = np.linspace(-36.0, np.log(t_max), 51)
    x, w = np.polynomial.legendre.leggauss(16)
    half = np.diff(edges)[:, None] / 2
    t = np.exp((edges[:-1, None] + half * (x + 1)).ravel())
    weight = (half * w).ravel() * t
    order = np.arange(size)
    bessel = ive(order[:, None], 2 * t[None, :])
    body = np.einsum("aq,bq,cq,q->abc", bessel, bessel, bessel, weight)
    c = (4 * order**2 - 1) / 16
    c = c[:, None, None] + c[None, :, None] + c[None, None, :]
    tail = (2 / np.sqrt(t_max) - 2 * c / (3 * t_max**1.5)) / (4*np.pi)**1.5
    return (body + tail) / k


TABLE = green_table(17)


def green(a, b):
    d = np.abs(a[:, None, :] - b[None, :, :])
    return TABLE[d[..., 0], d[..., 1], d[..., 2]]


def ball(radius):
    r = range(-radius, radius + 1)
    return [(x, y, z) for x in r for y in r for z in r
            if x*x + y*y + z*z <= radius**2]


def adjacency(a, b):
    return (np.abs(a[:, None, :] - b[None, :, :]).sum(axis=2) == 1) * 1.0


def build(core):
    """Core, region 2 and two further layers, with all bonds among them."""
    layers, seen = [list(core)], set(core)
    for _ in range(3):
        new = {tuple(int(p + q) for p, q in zip(s, d))
               for s in layers[-1] for d in STEPS} - seen
        layers.append(sorted(new))
        seen |= new
    sites = [s for layer in layers for s in layer]
    index = {s: i for i, s in enumerate(sites)}
    bonds = []
    for s in sites:
        for d in STEPS[:3]:
            other = (s[0] + d[0], s[1] + d[1], s[2] + d[2])
            if other in index:
                bonds.append((index[s], index[other]))
    bonds = np.array(bonds)
    nb, n1, n2 = len(bonds), len(layers[0]), len(layers[1])
    rows = np.repeat(np.arange(nb), 2)
    signs = np.tile([1.0, -1.0], nb)
    inc = sp.csr_matrix((signs, (rows, bonds.ravel())), (nb, len(sites)))
    pos = np.array(sites)
    p1, p2 = pos[:n1], pos[n1:n1 + n2]
    return SimpleNamespace(
        n1=n1, n2=n2, n3=len(layers[2]), ring=slice(n1, n1 + n2),
        index=index, pos=pos, inc=inc, inner=(bonds < n1).all(axis=1),
        G=green(pos, p2), G11=green(p1, p1), G12=green(p1, p2),
        K11=k * (6 * np.eye(n1) - adjacency(p1, p1)),
        K21=-k * adjacency(p2, p1))


def springs(lat, alpha):
    return np.where(lat.inner, alpha * k, k)


def bond_forces(lat, u, spring, quartic=0.0):
    shape = (-1,) + (1,) * (u.ndim - 1)
    s = lat.inc @ u
    tension = spring.reshape(shape) * s
    tension = tension + quartic * lat.inner.reshape(shape) * s**3
    return -(lat.inc.T @ tension)


def core_hessian(lat, spring):
    b = lat.inc[:, :lat.n1]
    return (b.T @ sp.diags(spring) @ b).toarray()


def core_change(lat, spring):
    b = lat.inc[:, :lat.n1]
    return (b.T @ sp.diags(spring - k) @ b).toarray()


def root_X(lat):
    X = lat.G11 - la.inv(lat.K11)
    val, vec = la.eigh((X + X.T) / 2)
    assert val.min() > -1e-9 * val.max()
    return (vec * np.sqrt(np.clip(val, 0, None))) @ vec.T


def tau_values(lat, delta, root):
    D = delta - delta @ la.solve(lat.K11 + delta, delta)
    A = -root @ D @ root
    return la.eigvalsh((A + A.T) / 2)


def run(lat, spring, load, cycles, omega=1.0, move_core=True):
    """The algorithm itself, with forces summed bond by bond."""
    u = np.zeros(len(lat.pos))
    hinv = la.inv(core_hessian(lat, spring))
    norms = []
    for _ in range(cycles):
        u[:lat.n1] += hinv @ (bond_forces(lat, u, spring) + load)[:lat.n1]
        f = (bond_forces(lat, u, spring) + load)[lat.ring]
        norms.append(la.norm(f))
        shift = omega * (lat.G @ f)
        if not move_core:
            shift[:lat.n1] = 0
        u += shift
    u[:lat.n1] += hinv @ (bond_forces(lat, u, spring) + load)[:lat.n1]
    return u, np.array(norms)


def pair_load(lat):
    load = np.zeros(len(lat.pos))
    load[lat.index[(2, 1, 0)]] = force
    load[lat.index[(0, -1, 1)]] = -force
    return load


# Green's function: lattice equation and continuum decay
for s in [(0, 0, 0), (1, 0, 0), (3, 1, 2), (7, 5, 0)]:
    near = sum(TABLE[tuple(abs(p + q) for p, q in zip(s, d))] for d in STEPS)
    assert abs(k * (6 * TABLE[s] - near) - (s == (0, 0, 0))) < 1e-9
far = TABLE[12, 9, 8] * 4 * np.pi * k * np.sqrt(12**2 + 9**2 + 8**2)
assert abs(far - 1) < 0.01
print(f"spring k = {k} hartree/bohr^2")
print(f"applied forces = +/-{force} hartree/bohr")
print(f"k G(0) = {k * TABLE[0, 0, 0]:.6f}")
print(f"k [G(0)-G(1)] = {k * (TABLE[0,0,0] - TABLE[1,0,0]):.6f}")

# two-atom core: closed form
two = build([(0, 0, 0), (1, 0, 0)])
two_root = root_X(two)
for alpha in (0.5, 2.0, 20.0):
    tau = tau_values(two, core_change(two, springs(two, alpha)), two_root)
    value = tau[np.argmax(abs(tau))]
    assert abs(value + (alpha - 1) / (3 * (2 * alpha + 5))) < 1e-8
    print(f"two-atom core, alpha {alpha:4.1f}: tau = {value:.6f}")

# main example
lat = build(ball(3))
root = root_X(lat)
load = pair_load(lat)
spring = springs(lat, 2.0)
delta = core_change(lat, spring)
tau = tau_values(lat, delta, root)
rho_main = abs(tau).max()
u, norms = run(lat, spring, load, 60)
direct = la.solve(la.inv(lat.G11) + delta, load[:lat.n1])
assert np.allclose(u[:lat.n1], direct, atol=1e-9)
third = slice(lat.n1 + lat.n2, lat.n1 + lat.n2 + lat.n3)
assert abs(bond_forces(lat, u, spring)[third]).max() < 1e-9 * force
few, norms_few = run(lat, spring, load, 4)
same, norms_same = run(lat, spring, load, 4, move_core=False)
assert np.allclose(few, same, atol=1e-12)
assert np.allclose(norms_few, norms_same, atol=1e-14)
print(f"radius 3: atoms in regions 1, 2 = {lat.n1}, {lat.n2}")
print(f"radius 3, alpha 2: predicted rate = {rho_main:.5f}")
for n in range(8):
    print(f"cycle {n+1}: |f| = {norms[n]:.3e} hartree/bohr")
i_load = lat.index[(2, 1, 0)]
print(f"displacement at (2,1,0) = {u[i_load]:.6f} bohr")
print(f"the same = {u[i_load] * bohr_pm:.4f} pm")

# unchanged core: a single cycle is enough
_, norms_ref = run(lat, springs(lat, 1.0), load, 2)
assert norms_ref[1] < 1e-8 * norms_ref[0]
print(f"alpha 1: |f| cycle 1 = {norms_ref[0]:.3e} hartree/bohr")
print(f"alpha 1: |f| cycle 2 / cycle 1 = {norms_ref[1]/norms_ref[0]:.1e}")

# independent solution in a large cube with clamped surroundings
half = 15
n = 2 * half + 1
line = sp.diags([-np.ones(n-1), 2*np.ones(n), -np.ones(n-1)], [-1, 0, 1])
one = sp.identity(n)
cube = k * (sp.kron(sp.kron(line, one), one) + sp.kron(sp.kron(one, line), one)
            + sp.kron(sp.kron(one, one), line))
where = (lat.pos[:lat.n1] + half) @ np.array([n * n, n, 1])
ii, jj = np.meshgrid(where, where, indexing="ij")
change = sp.coo_matrix((delta.ravel(), (ii.ravel(), jj.ravel())), cube.shape)
rhs = np.zeros(n**3)
rhs[where] = load[:lat.n1]
u_cube, info = cg((cube + change).tocsr(), rhs)
assert info == 0
cube_error = abs(u_cube[where] - direct).max() / abs(direct).max()
assert cube_error < 0.01     # finite size of the cube
print(f"clamped cube, relative difference = {cube_error:.1e}")

# cycle matrix from its definition, against the formulas
random_spring = np.where(lat.inner, k * rng.uniform(0.1, 10, len(spring)), k)
for label, case in [("soft 0.5", springs(lat, 0.5)), ("stiff 2", spring),
                    ("random", random_spring)]:
    ch = core_change(lat, case)
    start = lat.G.copy()
    start[:lat.n1] += la.solve(core_hessian(lat, case),
                               bond_forces(lat, start, case)[:lat.n1])
    M_real = np.eye(lat.n2) + bond_forces(lat, start, case)[lat.ring]
    M_formula = lat.K21 @ la.solve(lat.K11 + ch, ch @ lat.G12)
    assert np.allclose(M_real, M_formula, atol=1e-8)
    eig = la.eigvals(M_real)
    t = tau_values(lat, ch, root)
    assert abs(eig.imag).max() < 1e-5 and eig.real.max() < 1
    assert abs(eig.real.max() - max(t.max(), 0)) < 1e-5
    assert abs(eig.real.min() - min(t.min(), 0)) < 1e-5
    assert abs(np.trace(M_real @ M_real) - np.sum(t**2)) < 1e-6
    print(f"{label}: tau from {eig.real.min():.5f} to {eig.real.max():.5f}")

# ordinary Gauss-Seidel in displacements: outer response from the definition
S = la.inv(lat.G11)
outer = lat.G12.T @ S
plain = -la.solve(lat.K11 + delta, lat.K21.T @ outer)
assert np.allclose(plain, la.solve(lat.K11 + delta, lat.K11 - S), atol=1e-8)

# dependence on core size
print("R, atoms, Sinclair rate for alpha = 0.5, 2, 20")
plain_lines = []
for radius in (2, 3, 4, 5):
    big = build(ball(radius))
    big_root = root_X(big)
    rates = []
    for alpha in (0.5, 0.8, 2.0, 20.0):
        ch = core_change(big, springs(big, alpha))
        t = tau_values(big, ch, big_root)
        if alpha > 1:
            assert t.max() < 1e-8 and -t.min() < alpha - 1
        else:
            assert t.min() > -1e-8 and t.max() < min(1, 1 / alpha - 1)
        if alpha != 0.8:
            rates.append(abs(t).max())
        if alpha == 2.0:
            S = la.inv(big.G11)
            S = (S + S.T) / 2
            rho_plain = la.eigh(big.K11 - S, big.K11 + ch,
                                eigvals_only=True).max()
            bound = S.sum() / big.K11.sum()
            assert 0 < 1 - rho_plain <= bound + 1e-10
            plain_lines.append((radius, rho_plain, 1 - rho_plain, bound))
    print(f"{radius} {big.n1:4d} " + " ".join(f"{r:.5f}" for r in rates))
print("R, plain rate, its gap, gap bound (alpha = 2)")
for radius, r, gap, bound in plain_lines:
    print(f"{radius} {r:.5f} {gap:.5f} {bound:.5f}")

# stiff core of radius 5: divergence, then damping
rho_stiff = rates[-1]
assert rho_stiff > 1
stiff = springs(big, 20.0)
_, grow = run(big, stiff, pair_load(big), 300)
measured = grow[-1] / grow[-2]
assert grow[-1] > 10 * grow[0]
assert abs(measured / rho_stiff - 1) < 5e-3
omega = 2 / (2 + rho_stiff)
damped_rate = rho_stiff / (2 + rho_stiff)
_, decay = run(big, stiff, pair_load(big), 31, omega=omega)
measured_damped = (decay[30] / decay[20])**0.1
assert abs(measured_damped / damped_rate - 1) < 0.05
print(f"R 5, alpha 20: measured growth per cycle = {measured:.5f}")
print(f"best damping omega = {omega:.5f}")
print(f"damped rate: predicted {damped_rate:.5f}")
print(f"damped rate: measured {measured_damped:.5f}")

# anharmonic core: local rate from the Hessian at the solution
quartic = 1.0            # hartree/bohr^4, tension = 2 k s + quartic s^3


def relax_anharmonic(v):
    v = v.copy()
    for _ in range(12):
        stretch = lat.inc @ v
        tangent = spring + 3 * quartic * lat.inner * stretch**2
        r = (bond_forces(lat, v, spring, quartic) + load)[:lat.n1]
        v[:lat.n1] += la.solve(core_hessian(lat, tangent), r)
    return v, (bond_forces(lat, v, spring, quartic) + load)[lat.ring]


v = np.zeros(len(lat.pos))
for _ in range(50):
    v, f = relax_anharmonic(v)
    v += lat.G @ f
v, f = relax_anharmonic(v)
assert la.norm(f) < 1e-10 * force
stretch = lat.inc @ v
tangent = spring + 3 * quartic * lat.inner * stretch**2
ch = core_change(lat, tangent)
direction = rng.normal(size=lat.n2)
direction /= la.norm(direction)
eps = 1e-5
f_plus = relax_anharmonic(v + eps * (lat.G @ direction))[1]
f_minus = relax_anharmonic(v - eps * (lat.G @ direction))[1]
derivative = direction + (f_plus - f_minus) / (2 * eps)
predicted = lat.K21 @ la.solve(lat.K11 + ch, ch @ lat.G12 @ direction)
assert la.norm(derivative - predicted) < 1e-4 * la.norm(predicted)
rho_anh = abs(tau_values(lat, ch, root)).max()
print(f"quartic constant = {quartic} hartree/bohr^4")
print(f"largest core stretch = {abs(stretch[lat.inner]).max():.5f} bohr")
print(f"largest tangent spring / k = {tangent.max() / k:.4f}")
print(f"anharmonic core: local rate = {rho_anh:.5f}")

print("finished without a failed check")
```

Running it gives:

```
spring k = 0.02 hartree/bohr^2
applied forces = +/-0.01 hartree/bohr
k G(0) = 0.252731
k [G(0)-G(1)] = 0.166667
two-atom core, alpha  0.5: tau = 0.027778
two-atom core, alpha  2.0: tau = -0.037037
two-atom core, alpha 20.0: tau = -0.140741
radius 3: atoms in regions 1, 2 = 123, 134
radius 3, alpha 2: predicted rate = 0.14675
cycle 1: |f| = 1.761e-03 hartree/bohr
cycle 2: |f| = 1.946e-04 hartree/bohr
cycle 3: |f| = 2.709e-05 hartree/bohr
cycle 4: |f| = 3.890e-06 hartree/bohr
cycle 5: |f| = 5.650e-07 hartree/bohr
cycle 6: |f| = 8.250e-08 hartree/bohr
cycle 7: |f| = 1.208e-08 hartree/bohr
cycle 8: |f| = 1.770e-09 hartree/bohr
displacement at (2,1,0) = 0.064485 bohr
the same = 3.4124 pm
alpha 1: |f| cycle 1 = 2.600e-03 hartree/bohr
alpha 1: |f| cycle 2 / cycle 1 = 4.7e-15
clamped cube, relative difference = 4.9e-04
soft 0.5: tau from -0.00000 to 0.09992
stiff 2: tau from -0.14675 to 0.00000
random: tau from -0.41039 to 0.00449
R, atoms, Sinclair rate for alpha = 0.5, 2, 20
2   33 0.07102 0.09790 0.45697
3  123 0.09992 0.14675 0.76555
4  257 0.11878 0.18522 1.08086
5  515 0.12641 0.20726 1.40399
R, plain rate, its gap, gap bound (alpha = 2)
2 0.72439 0.27561 0.27578
3 0.79852 0.20148 0.20168
4 0.84458 0.15542 0.15549
5 0.87881 0.12119 0.12128
R 5, alpha 20: measured growth per cycle = 1.40399
best damping omega = 0.58755
damped rate: predicted 0.41245
damped rate: measured 0.41245
quartic constant = 1.0 hartree/bohr^4
largest core stretch = 0.04624 bohr
largest tangent spring / k = 2.3208
anharmonic core: local rate = 0.14855
finished without a failed check
```
